# Does d-shell response explain the short InCl bond from large-core potentials?: test program

```python
"""
InCl bond length: is the difference between 3-electron and 21-electron
indium potentials caused by response of the indium d shell?

Result under test:
 R(3)-R(21) = [R(F4d)-R(21)] + [R(F4spd)-R(F4d)] + [R(3)-R(F4spd)]
and, to first order, R(F4d)-R(21) = -G'(R)/k, G = E(F4d)-E(21).
 R(3), R(21): Hartree-Fock bond lengths with 46- and 28-electron cores
 F4d:   21-electron potential, 4d orbitals frozen as in the ion In+
 F4spd: the same with 4s, 4p and 4d frozen
 k:     second derivative of the 21-electron energy at its minimum
Internal quantities are in atomic units; printed ones are in SI units.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh, null_space
from scipy.optimize import brentq
from pyscf import gto, scf, lib

lib.num_threads(1)
PM = physical_constants["Bohr radius"][0] * 1e12
ZJ = physical_constants["Hartree energy"][0] * 1e21
NEWTON_PER_M = ZJ * 1e-21 / (PM * 1e-12) ** 2
SMALL = "def2-tzvp"


def even_tempered(l, count, smallest, ratio):
    return [[l, [smallest * ratio**i, 1.0]] for i in range(count)]


IN_BASIS = (even_tempered(0, 8, 0.04, 2.3) + even_tempered(1, 7, 0.035, 2.4)
            + even_tempered(2, 5, 0.13, 2.7) + [[3, [0.6, 1.0]]])
CL_BASIS = [shell for shell in gto.basis.load("def2-tzvp", "Cl")
            if shell[0] < 2] + [[2, [0.6, 1.0]]]


def core_size(name):
    try:
        return gto.basis.load_ecp(name, "In")[0]
    except Exception:
        return None


def molecule(distance, potential):
    return gto.M(atom=[("In", (0, 0, 0)), ("Cl", (0, 0, distance))],
                 basis={"In": IN_BASIS, "Cl": CL_BASIS},
                 ecp={"In": potential}, unit="Bohr", verbose=0)


def solve_rhf(h, s, eri, n_occ, dm, frozen=None):
    """Closed-shell SCF with optional fixed, doubly occupied orbitals."""
    w, v = eigh(s)
    space = v / np.sqrt(w)
    fixed_dm, n_free = 0.0, n_occ
    if frozen is not None:
        space = space @ null_space(frozen.T @ s @ space)
        fixed_dm = 2 * frozen @ frozen.T
        n_free -= frozen.shape[1]
    focks, errors = [], []
    for cycle in range(80):
        coulomb, exchange = scf.hf.dot_eri_dm(eri, dm, hermi=1)
        fock = h + coulomb - exchange / 2
        energy = 0.5 * np.sum((h + fock) * dm)
        f = space.T @ fock @ space
        p = space.T @ s @ dm @ s @ space
        error = f @ p - p @ f
        if cycle > 0:
            if np.max(np.abs(error)) < 3e-6:
                eps, c = eigh(f)
                return energy, dm, eps, space @ c
            focks = (focks + [f])[-8:]
            errors = (errors + [error])[-8:]
            m = len(focks)
            if m > 1:
                b = np.array([[np.sum(x * y) for y in errors]
                              for x in errors])
                matrix = -np.ones((m + 1, m + 1))
                matrix[:m, :m] = b / np.max(np.diag(b))
                matrix[m, m] = 0
                rhs = np.zeros(m + 1)
                rhs[m] = -1
                weights = np.linalg.lstsq(matrix, rhs, rcond=None)[0][:m]
                f = sum(x * y for x, y in zip(weights, focks))
        c = space @ eigh(f)[1]
        dm = fixed_dm + 2 * c[:, :n_free] @ c[:, :n_free].T
    raise RuntimeError("SCF did not converge")


def solve_ion(symbol, charge, basis, potential, n_occ):
    ion = gto.M(atom=[(symbol, (0, 0, 0))], charge=charge, basis=basis,
                ecp={symbol: potential} if potential else {}, verbose=0)
    h, s = scf.hf.get_hcore(ion), ion.intor("int1e_ovlp")
    eri = ion.intor("int2e", aosym="s8")
    guess = scf.hf.init_guess_by_minao(ion)
    return ion, h, s, eri, solve_rhf(h, s, eri, n_occ, guess)


large_names = [name for name in ("stuttgart", "lanl2dz")
               if core_size(name) == 46]
assert core_size(SMALL) == 28 and large_names

# Free ions supply the frozen orbitals and the starting densities.
ion, h_ion, s_ion, eri_ion, ion_result = solve_ion("In", 1, IN_BASIS, SMALL, 10)
ion_energy, ion_dm, ion_eps, ion_orbitals = ion_result
assert np.ptp(ion_eps[1:4]) < 1e-4 and np.ptp(ion_eps[4:9]) < 1e-4
refrozen = solve_rhf(h_ion, s_ion, eri_ion, 10, ion_dm, ion_orbitals[:, :9])
assert abs(refrozen[0] - ion_energy) < 1e-8
d_orbitals = ion_orbitals[:, 4:9]
d_rms = np.sqrt(np.trace(d_orbitals.T @ ion.intor("int1e_r2") @ d_orbitals) / 5)
chloride_dm = solve_ion("Cl", -1, CL_BASIS, None, 9)[4][1]
n_in = ion.nao_nr()
n_all = n_in + len(chloride_dm)


def joined_density(indium_dm):
    dm = np.zeros((n_all, n_all))
    dm[:n_in, :n_in] = indium_dm
    dm[n_in:, n_in:] = chloride_dm
    return dm


frozen_spd = np.zeros((n_all, 9))
frozen_spd[:n_in] = ion_orbitals[:, :9]
frozen_d = frozen_spd[:, 4:9]
ion_dm_padded = np.zeros((n_all, n_all))
ion_dm_padded[:n_in, :n_in] = ion_dm
densities = {"free": joined_density(ion_dm)}
for name in large_names:
    densities[name] = joined_density(solve_ion("In", 1, IN_BASIS, name, 1)[4][1])

distances = np.array([222.0, 233.0, 244.0, 255.0, 266.0]) / PM
energies = {key: [] for key in ["free", "F4d", "F4spd"] + large_names}
penetration = []      # per unit charge at the chlorine position
ghost_gain = []       # apparent d response of In+ due to chlorine functions
for index, distance in enumerate(distances):
    mol = molecule(distance, SMALL)
    s, eri = mol.intor("int1e_ovlp"), mol.intor("int2e", aosym="s8")
    h = scf.hf.get_hcore(mol)
    with mol.with_rinv_origin((0, 0, distance)):
        inverse_r = mol.intor("int1e_rinv")
    shell_potential = 2 * np.trace(frozen_spd.T @ inverse_r @ frozen_spd)
    penetration.append(18 / distance - shell_potential)
    repulsion = mol.energy_nuc()
    for key, frozen in (("free", None), ("F4d", frozen_d), ("F4spd", frozen_spd)):
        start = densities.get(key, densities["free"])
        result = solve_rhf(h, s, eri, 19, start, frozen)
        energies[key].append(result[0] + repulsion)
        densities[key] = result[1]
    for name in large_names:
        large = molecule(distance, name)
        result = solve_rhf(scf.hf.get_hcore(large), s, eri, 10, densities[name])
        energies[name].append(result[0] + large.energy_nuc())
        densities[name] = result[1]
    if index in (1, 3):
        h_ghost = h + 17 * inverse_r
        free_ghost = solve_rhf(h_ghost, s, eri, 10, ion_dm_padded)[0]
        fixed_ghost = solve_rhf(h_ghost, s, eri, 10, ion_dm_padded, frozen_d)[0]
        ghost_gain.append(fixed_ghost - free_ghost)
energies = {key: np.array(value) for key, value in energies.items()}
penetration = np.array(penetration)


def curve(values):
    return np.polynomial.Polynomial.fit(distances, values, 4)


def minimum(values):
    return brentq(curve(values).deriv(), distances[0], distances[-1])


lengths = {key: minimum(value) for key, value in energies.items()}
r_free = lengths["free"]
free_curve = curve(energies["free"])
force_constant = free_curve.deriv(2)(r_free)
gain = energies["F4d"] - energies["free"]

# Freezing more orbitals can only raise the energy.
assert np.all(gain > -1e-8)
assert np.all(energies["F4spd"] - energies["F4d"] > -1e-8)

# An ordinary pyscf calculation at a distance not used in the interpolation.
checker = scf.RHF(molecule(r_free, SMALL))
checker.conv_tol = 1e-9
check_energy = checker.kernel()
assert checker.converged
interpolation_error = check_energy - free_curve(r_free)
assert abs(interpolation_error) < 5e-6

# Response energy slope against the directly located change of length.
d_shift = lengths["F4d"] - r_free
sp_shift = lengths["F4spd"] - lengths["F4d"]
predicted_shift = -curve(gain).deriv()(r_free) / force_constant
assert abs(predicted_shift - d_shift) < 0.20 * abs(d_shift) + 0.02 / PM
assert abs(d_shift) > abs(sp_shift)
ghost_slope = (ghost_gain[1] - ghost_gain[0]) / (distances[3] - distances[1])
ghost_shift = -ghost_slope / force_constant
assert abs(ghost_shift) < 0.3 / PM


# Penetration from the radial density instead of Coulomb matrix elements.
def shell_density(r):
    values = ion.eval_gto("GTOval_sph", np.array([[0.0, 0.0, r]]))
    return 2 * np.sum((values @ ion_orbitals[:, :9]) ** 2)


middle = distances[2]
radial_penetration = quad(
    lambda r: 4 * np.pi * r**2 * shell_density(r) * (1 / middle - 1 / r),
    middle, middle + 20, epsabs=1e-12, epsrel=1e-8, limit=200)[0]
assert abs(radial_penetration - penetration[2]) < 1e-8 + 1e-4 * radial_penetration
outside_charge = quad(lambda r: 4 * np.pi * r**2 * shell_density(r),
                      middle, middle + 20, epsabs=1e-12, limit=200)[0]

print("InCl, restricted Hartree-Fock")
print(f"basis functions: In {n_in}, Cl {n_all - n_in}")
print(f"rms radius of In+ 4d orbital: {d_rms * PM:.2f} pm")
print(f"R(21), all 21 electrons free: {r_free * PM:.2f} pm")
print(f"R(F4d), 4d frozen: {lengths['F4d'] * PM:.2f} pm")
print(f"R(F4spd), 4s4p4d frozen: {lengths['F4spd'] * PM:.2f} pm")
print(f"force constant k, 21 electrons: {force_constant * NEWTON_PER_M:.1f} N/m")
print(f"d term R(F4d)-R(21): {d_shift * PM:+.3f} pm")
print(f"first-order d term -G'/k: {predicted_shift * PM:+.3f} pm")
print(f"4s4p term R(F4spd)-R(F4d): {sp_shift * PM:+.3f} pm")
print(f"borrowed-function artefact in d term: {ghost_shift * PM:+.4f} pm")
for distance, value in zip(distances, gain):
    print(f"G at {distance * PM:.0f} pm: {value * ZJ:.3f} zJ")
for name in large_names:
    total = lengths[name] - r_free
    replacement = lengths[name] - lengths["F4spd"]
    print(f"{name}: R(3) = {lengths[name] * PM:.2f} pm")
    print(f"{name}: total R(3)-R(21) = {total * PM:+.3f} pm")
    print(f"{name}: replacement term = {replacement * PM:+.3f} pm")
    print(f"{name}: d term / total = {d_shift / total:+.3f} (no unit)")
    for charge in (7, 17):
        shifted = minimum(energies[name] + charge * penetration)
        print(f"{name}: core-core shift, Z={charge}: "
              f"{(shifted - lengths[name]) * PM:+.3f} pm")
print(f"frozen-shell electrons beyond {middle * PM:.0f} pm: {outside_charge:.3e}")
for charge in (7, 17):
    print(f"penetration energy at {middle * PM:.0f} pm, Z={charge}: "
          f"{charge * penetration[2] * ZJ:.4f} zJ")
print(f"energy check at R(21), pyscf minus curve: {interpolation_error * ZJ:+.5f} zJ")
print("ALL CHECKS PASSED")
```

Printed output:

```
InCl, restricted Hartree-Fock
basis functions: In 61, Cl 25
rms radius of In+ 4d orbital: 67.06 pm
R(21), all 21 electrons free: 243.71 pm
R(F4d), 4d frozen: 245.32 pm
R(F4spd), 4s4p4d frozen: 245.33 pm
force constant k, 21 electrons: 148.2 N/m
d term R(F4d)-R(21): +1.615 pm
first-order d term -G'/k: +1.682 pm
4s4p term R(F4spd)-R(F4d): +0.012 pm
borrowed-function artefact in d term: +0.0027 pm
G at 222 pm: 16.206 zJ
G at 233 pm: 10.133 zJ
G at 244 pm: 6.566 zJ
G at 255 pm: 4.442 zJ
G at 266 pm: 3.146 zJ
stuttgart: R(3) = 236.32 pm
stuttgart: total R(3)-R(21) = -7.389 pm
stuttgart: replacement term = -9.017 pm
stuttgart: d term / total = -0.219 (no unit)
stuttgart: core-core shift, Z=7: +0.137 pm
stuttgart: core-core shift, Z=17: +0.330 pm
lanl2dz: R(3) = 238.41 pm
lanl2dz: total R(3)-R(21) = -5.293 pm
lanl2dz: replacement term = -6.920 pm
lanl2dz: d term / total = -0.305 (no unit)
lanl2dz: core-core shift, Z=7: +0.136 pm
lanl2dz: core-core shift, Z=17: +0.327 pm
frozen-shell electrons beyond 244 pm: 5.338e-04
penetration energy at 244 pm, Z=7: 0.2904 zJ
penetration energy at 244 pm, Z=17: 0.7051 zJ
energy check at R(21), pyscf minus curve: +0.00123 zJ
ALL CHECKS PASSED
```
